# Why does the transfer coefficient of proton discharge run from 1 through 1/2 to 0?

**Question.** A metal wiring film lies in an acid bath, and protons discharge on it:

$$\mathrm{H_3O^+ + e^-(metal) \to H_{ads} + H_2O}.$$

In the Dogonadze–Kuznetsov–Levich picture the proton is quantum mechanical, the solvent is classical and the electrons come from a continuum filled up to the Fermi level. I have read that the transfer coefficient is 1 in a "barrierless" region, $1/2+\Delta G/(2\lambda)$ in a normal region and 0 in an "activationless" region. What is the smallest model that I can solve in closed form and that gives all three? Does $\alpha$ reach 1 and 0, and where does the proton enter?

---

**Answer.** One solvent coordinate, one proton level on each side and a two-piece electron occupancy are enough. In this model $\alpha$ is the share of the rate carried by electrons from above the Fermi level. That share lies strictly between 0 and 1, and the three regimes are its limits for $\lambda\gg kT$. The proton enters through the squared overlap of its two wavefunctions, which multiplies the rate and cancels from $\alpha$.

## Conventions

- $\varepsilon$ is the energy of a metal level, measured from the Fermi level.
- $\Delta G$ is the reaction free energy for an electron taken from the Fermi level, with the proton in its lowest level before and after.
- $\lambda$ is the solvent reorganisation energy.
- The full potential change acts on the reaction, so $\Delta G=e(E-E_0)$ with $e>0$. A more negative electrode potential $E$ lowers $\Delta G$.
- The transfer coefficient and the Tafel slope, taken positive, are

$$\alpha=-kT\,\frac{d\ln k_{\rm red}}{d\Delta G},\qquad b=\left|\frac{dE}{d\log_{10}k_{\rm red}}\right|=\frac{kT\ln 10}{e\,\alpha}.$$

Here $k$ is Boltzmann's constant and $k_{\rm red}$ is the discharge rate of one proton donor at a fixed place.

## The model

Let $q$ be the solvent coordinate, with the reactant minimum at $q=0$ and the product minimum at $q=1$. For an electron from level $\varepsilon$,

$$U_i=\lambda q^2,\qquad U_f=\lambda(1-q)^2+\Delta G-\varepsilon .$$

The two are equal when the electron comes from the level

$$r(q)=\lambda+\Delta G-2\lambda q .$$

Take a weak electronic coupling $V$, a constant density of metal levels $\rho$ and a proton overlap $S$ that does not depend on $q$ or $\varepsilon$. At fixed $q$, the golden rule gives the rate $(2\pi/\hbar)|V|^2S^2\rho\,f(r(q))$, where $f$ is the occupancy. Averaging over the thermal distribution of $q$ gives

$$k_{\rm red}=\frac{\Gamma S^2}{\hbar}\,I,\qquad \Gamma=2\pi|V|^2\rho,\qquad I=\sqrt{\frac{\lambda}{\pi kT}}\int_{-\infty}^{\infty}e^{-\lambda q^2/kT}f(r(q))\,dq .$$

To get a closed form, replace the Fermi function by its two outer pieces:

$$f(\varepsilon)=1\ \ (\varepsilon\le 0),\qquad f(\varepsilon)=e^{-\varepsilon/kT}\ \ (\varepsilon>0).$$

The thermal tail has to stay, because it carries the barrierless regime.

## Closed solution

The Fermi level is in resonance at

$$q_F=\frac{\lambda+\Delta G}{2\lambda}=\frac12+\frac{\Delta G}{2\lambda}.$$

For $q>q_F$ the electron comes from below the Fermi level, and for $q<q_F$ from above. Define

$$z_\pm=\frac{\lambda\pm\Delta G}{\sqrt{4\lambda kT}} .$$

The part from below is a Gaussian tail:

$$A=\tfrac12\,\mathrm{erfc}(z_+).$$

In the part from above, the exponent is

$$-\frac{\lambda q^2+\lambda+\Delta G-2\lambda q}{kT}=-\frac{\Delta G+\lambda(q-1)^2}{kT}.$$

The Gaussian has moved to the product minimum, and

$$B=\tfrac12\,e^{-\Delta G/kT}\,\mathrm{erfc}(z_-),\qquad I=A+B .$$

Now differentiate $I$ with respect to $\Delta G$. The derivatives of the two error functions cancel, because $z_+^2-z_-^2=\Delta G/kT$. What remains is $-kT\,dI/d\Delta G=B$, so

$$\boxed{\;\alpha=\frac{B}{A+B}=\frac{X(z_-)}{X(z_+)+X(z_-)},\qquad X(z)=e^{z^2}\mathrm{erfc}(z)\;}$$

## The three regimes

Hold $\Delta G/\lambda$ fixed and let $\lambda/kT$ grow. For large positive $z$, $X(z)\to 1/(z\sqrt\pi)$. For large negative $z$, $X(z)$ grows without bound.

1. **Barrierless, $\Delta G>\lambda$.** Here $z_-\to-\infty$, so $\alpha\to1$ and $I\to e^{-\Delta G/kT}$. The reacting solvent configurations are centred on the product minimum $q=1$, so the reverse step has no solvent barrier.
2. **Normal, $|\Delta G|<\lambda$.** Both arguments go to $+\infty$, and
$$\alpha\to\frac{z_+}{z_++z_-}=\frac12+\frac{\Delta G}{2\lambda}=q_F .$$
The transfer coefficient is the solvent coordinate at which the Fermi level is in resonance.
3. **Activationless, $\Delta G<-\lambda$.** Here $z_+\to-\infty$, so $\alpha\to0$ and $I\to1$. The reactant minimum $q=0$ is in resonance with a filled level.

At finite temperature the corners are rounded. At $\Delta G=\lambda$ the formula gives

$$\alpha=\frac{1}{1+e^{\lambda/kT}\,\mathrm{erfc}\sqrt{\lambda/kT}},$$

which is below 1. The argument $z_-$ changes by one when $\Delta G$ changes by $\sqrt{4\lambda kT}$, and this energy sets the width of the rounding.

## Numbers

Take 298 K and these assumed parameters of a model film: $\lambda$ = 0.6 eV and $\Gamma$ = 1 meV. For the proton, use two harmonic wells of equal frequency with an assumed quantum $\hbar\omega$ = 0.3 eV and an assumed displacement $d$ = 0.3 Å. The overlap of the two ground states gives

$$S^2=e^{-s},\qquad s=\frac{m_p\omega d^2}{2\hbar},$$

with $m_p$ the proton mass. Here $s$ = 3.25 and $S^2$ = 0.0387. The rounding width is 0.248 eV.

The "limit" column holds the regime values. The "Fermi" column uses the full Fermi function, as explained in the next section.

| $\Delta G/\lambda$ | $\alpha$, limit | $\alpha$, closed form | $\alpha$, Fermi | $b$, closed form (mV) | $k_{\rm red}$, closed form (s⁻¹) |
|---|---|---|---|---|---|
| 2 | 1 | 0.9999 | 0.9998 | 59.1 | 2.98 × 10⁻¹⁰ |
| 1 | 1 | 0.8974 | 0.8871 | 65.9 | 2.33 |
| 1/2 | 3/4 | 0.7148 | 0.7078 | 82.7 | 3.03 × 10⁴ |
| 0 | 1/2 | 0.5000 | 0.5000 | 118 | 3.71 × 10⁷ |
| −1/2 | 1/4 | 0.2852 | 0.2922 | 207 | 3.59 × 10⁹ |
| −1 | 0 | 0.1026 | 0.1129 | 576 | 3.27 × 10¹⁰ |
| −2 | 0 | 0.0001 | 0.0002 | 5.28 × 10⁵ | 5.87 × 10¹⁰ |

The limiting slopes are $kT\ln10/e$ = 59.1 mV for $\alpha=1$, twice that, 118 mV, for $\alpha=1/2$, and infinity for $\alpha=0$. The middle value belongs to $\Delta G=0$. Elsewhere in the normal regime the slope changes with potential.

If the assumed displacement is raised to 0.4 Å, every rate in the table is multiplied by 0.0796, while every $\alpha$ and every $b$ stays as it is.

## Comparison with the full Fermi continuum

For $f_F=1/(1+e^{\varepsilon/kT})$ we have $-kT\,df_F/d\varepsilon=f_F(1-f_F)$. Differentiating the solvent average then gives

$$\alpha=\frac{\langle f_F(1-f_F)\rangle}{\langle f_F\rangle},$$

where the brackets are averages over $q$ with $\varepsilon=r(q)$. So $\alpha$ is the mean emptiness $1-f_F$ of the levels that supply the electrons, weighted by their share of the rate. It too lies strictly between 0 and 1. The two-piece model turns this smooth weight into a count of levels above the Fermi level.

The two occupancies are related by

$$\frac{f}{f_F}=1+e^{-|\varepsilon|/kT},$$

which lies between 1 and 2. The closed-form rate therefore lies between the Fermi rate and twice the Fermi rate. At $\Delta G=0$ the ratio is 1.30. The largest difference in $\alpha$ between the two columns of the table is 0.0103.

Both occupancies satisfy $f(-\varepsilon)=e^{\varepsilon/kT}f(\varepsilon)$. Together with the Gaussian solvent distribution this gives

$$I(-\Delta G)=e^{\Delta G/kT}I(\Delta G),\qquad \alpha(-\Delta G)=1-\alpha(\Delta G).$$

The activationless regime is thus the mirror image of the barrierless one, and $\alpha(0)=1/2$ at any temperature.

## What a second proton level changes

The single prefactor $S^2$ rests on keeping one proton level per side. Add the first excited level of the product. Its squared overlap with the reactant ground state is $s\,S^2$, and its reaction free energy is $\Delta G+\hbar\omega$. Then

$$k_{\rm red}=\frac{\Gamma S^2}{\hbar}\left[I(\Delta G)+s\,I(\Delta G+\hbar\omega)\right].$$

The new channel becomes activationless for $\Delta G<-\lambda-\hbar\omega$, which is later than the first. At $\Delta G=-3\lambda/2$ the one-level model has $\alpha$ = 0.0111, and the two-level model has $\alpha$ = 0.0708. Deep in the activationless regime the prefactor becomes $(1+s)S^2$.

An excited reactant level does the same on the barrierless side. Its population relative to the ground level is $e^{-\hbar\omega/kT}$, but its reaction free energy is $\Delta G-\hbar\omega$. For $\Delta G-\hbar\omega>\lambda$ the product of the two factors is

$$e^{-\hbar\omega/kT}\,e^{-(\Delta G-\hbar\omega)/kT}=e^{-\Delta G/kT},$$

the same as for the ground level. The small population is cancelled, and $\alpha$ still tends to 1.

So the sequence 1, $1/2+\Delta G/(2\lambda)$, 0 with boundaries at $\Delta G=\pm\lambda$ and the single prefactor $S^2$ holds for one proton level per side, a harmonic classical solvent with $\lambda\gg kT$, weak coupling and a constant density of metal levels.